# Projecting second-variation spinors onto j in a muffin-tin sphere

In a model crystal with exchange and spin-orbit coupling, one p-like Bloch state has 0.896 electrons of spin-up and 0.057 electrons of spin-down $l=1$ charge in the atomic sphere. Resolved by total angular momentum, the same 0.953 electrons divide into 0.549 with $j=1/2$ and 0.404 with $j=3/2$. If each $(m,\sigma)$ channel is instead weighted by its own $j=3/2$ probability and the results are added, the $j=3/2$ charge comes out as 0.616. The difference of 0.212 electrons is carried by the phase relation between the large spin-up part and the small spin-down part. A $j$-resolved charge therefore needs the spinor matching coefficients themselves; the channel charges are not enough.

## 1. The projector

Set $\hbar=1$ and fix $l$. The angular-spin space is spanned by the $2(2l+1)$ products $Y_{lm}\chi_\sigma$. Write $X=\mathbf L\cdot\mathbf S$. From $\mathbf J=\mathbf L+\mathbf S$, and because $\mathbf L$ and $\mathbf S$ commute,

$$J^2=L^2+S^2+2X,\qquad X=\tfrac12\left[j(j+1)-l(l+1)-\tfrac34\right].$$

For $j=l+\tfrac12$, $j(j+1)=(l+\tfrac12)(l+\tfrac32)=l^2+2l+\tfrac34$, so $X=l/2$. For $j=l-\tfrac12$, $j(j+1)=(l-\tfrac12)(l+\tfrac12)=l^2-\tfrac14$, so $X=\tfrac12(-l-1)=-(l+1)/2$.

The projector onto $j=l+\tfrac12$ must be 1 on the first eigenspace and 0 on the second. A linear polynomial in $X$ suffices: its zero must lie at $-(l+1)/2$, and its value at $l/2$ must be divided out. That value is $l/2+(l+1)/2=l+\tfrac12$. Hence

$$P_+=\frac{\mathbf L\cdot\mathbf S+(l+1)/2}{l+1/2},\qquad
P_-=1-P_+=\frac{l/2-\mathbf L\cdot\mathbf S}{l+1/2}.$$

Idempotence can be checked without choosing a basis. The two eigenvalues give $(X-\tfrac l2)(X+\tfrac{l+1}2)=0$, that is, $X^2=-\tfrac12X+\tfrac14l(l+1)$. Then

$$\begin{aligned}
\left(X+\tfrac{l+1}2\right)^2&=X^2+(l+1)X+\tfrac14(l+1)^2\\
&=(l+\tfrac12)X+\tfrac14(l+1)(2l+1)\\
&=(l+\tfrac12)\left(X+\tfrac{l+1}2\right).
\end{aligned}$$

Division by $(l+\tfrac12)^2$ gives $P_+^2=P_+$. It follows that $P_+P_-=P_+-P_+^2=0$. Since $X$ is traceless, $\mathrm{Tr}\,P_+=2(2l+1)(l+1)/(2l+1)=2l+2$, the required number of states with $j=l+\tfrac12$. For $l=0$, $X=0$, so $P_+=1$ and $P_-=0$: the formula needs no special branch.

## 2. Matrix elements

Use $2X=2L_zS_z+L_+S_-+L_-S_+$ and write $P_+=(2X+l+1)/(2l+1)$. With Condon–Shortley phases, $L_-Y_{l,m+1}=\sqrt{(l-m)(l+m+1)}\,Y_{lm}$. The term $2L_zS_z$ is $+m$ for spin up and $-m$ for spin down. Therefore

$$\langle m\uparrow|P_+|m\uparrow\rangle=\frac{l+1+m}{2l+1},\qquad
\langle m\downarrow|P_+|m\downarrow\rangle=\frac{l+1-m}{2l+1},$$

$$\langle m\uparrow|P_+|m{+}1\downarrow\rangle=\frac{\sqrt{(l-m)(l+m+1)}}{2l+1}.$$

The Hermitian conjugate completes the off-diagonal part. All other elements vanish, because $P_+$ conserves $m_j=m+\tfrac12$ for $m\uparrow$ and $m_j=m-\tfrac12$ for $m\downarrow$. These formulas require the spin quantization axis to be the $z$ axis of the harmonics.

## 3. Spinor matching coefficients

Inside the sphere of radius $R$, for each spin, let $u_{l\sigma}$ be the normalized radial solution at the energy parameter $E_l$, and let $\dot u_{l\sigma}$ be its energy derivative. Differentiating $(h_l-E)u=0$ with respect to $E$ gives $(h_l-E)\dot u=u$; differentiating the norm gives $\langle u|\dot u\rangle=0$. Here $h_l$ is the nonrelativistic radial Hamiltonian in hartree units.

A plane wave $\Omega^{-1/2}e^{i\mathbf K\cdot\mathbf r}$, with $\mathbf K=\mathbf k+\mathbf G$ and cell volume $\Omega$, has the Rayleigh expansion

$$e^{i\mathbf K\cdot\mathbf r}=4\pi\sum_{lm}i^l j_l(Kr)\,Y^*_{lm}(\hat{\mathbf K})\,Y_{lm}(\hat{\mathbf r}).$$

In each channel it is continued by $a_lu_l+b_l\dot u_l$. Equality of value and slope at $R$ requires

$$a_lu_l+b_l\dot u_l=j_l(KR),\qquad a_lu_l'+b_l\dot u_l'=Kj_l'(KR),$$

where the prime on $j_l$ means differentiation with respect to its argument. The determinant follows from the two radial equations. Subtracting $\dot u(h_l-E)u=0$ from $u(h_l-E)\dot u=u^2$ and integrating with $r^2dr$ leaves the kinetic boundary term:

$$1=-\tfrac12R^2(u\dot u'-\dot uu')_R .$$

So $u\dot u'-\dot uu'=-2/R^2$, and Cramer's rule gives

$$a_l=\tfrac{R^2}2\left[Kj_l'\dot u_l-j_l\dot u_l'\right],\qquad
b_l=\tfrac{R^2}2\left[j_lu_l'-Kj_l'u_l\right].$$

With a different radial equation the prefactor may change, but the two matching equations stand, so solving the $2\times2$ system directly is the safer implementation. The coefficients of one augmented plane wave are

$$A^{u\sigma}_{lm}(\mathbf K)=\frac{4\pi i^l}{\sqrt\Omega}Y^*_{lm}(\hat{\mathbf K})\,a_{l\sigma}(K),$$

and the same expression with $b_{l\sigma}$ for $\dot u$. For a sphere centred at $\boldsymbol\tau$, writing $\mathbf r=\boldsymbol\tau+(\mathbf r-\boldsymbol\tau)$ adds the factor $e^{i\mathbf K\cdot\boldsymbol\tau}$.

The first variation gives scalar bands $\phi_{n\sigma}$ with plane-wave coefficients $z_{\mathbf K,n\sigma}$. The second diagonalizes the Hamiltonian including spin-orbit coupling in a chosen set of these bands and gives $\psi=\sum_{n\sigma}c_{n\sigma}\phi_{n\sigma}\chi_\sigma$. By linearity, the spinor coefficients are

$$D_{p\sigma,lm}=\sum_nc_{n\sigma}\sum_{\mathbf K}z_{\mathbf K,n\sigma}A^{p\sigma}_{lm}(\mathbf K),\qquad
\psi_{lm\sigma}(r)=\sum_pD_{p\sigma,lm}u_{p\sigma,l}(r).$$

The index $p$ runs over $u$ and $\dot u$. A local orbital adds its radial functions and coefficients to the same sum. Since its value and slope vanish at $R$, the interstitial function is unchanged.

## 4. Sphere charges

Define $q_{l\pm}$ as the expectation value of $P_\pm$ in the $l$ part of $\psi$, integrated over the sphere. $P_\pm$ acts on angle and spin and commutes with multiplication by functions of $r$. Angular integration thus leaves radial overlaps, and these need two kinds of quantity:

$$N_{m\sigma}=\int_0^R r^2|\psi_{lm\sigma}|^2dr=\sum_{pq}D^*_{p\sigma,m}\langle u_{p\sigma}|u_{q\sigma}\rangle D_{q\sigma,m},$$

$$C_m=\int_0^R r^2\psi^*_{lm\uparrow}\psi_{l,m+1,\downarrow}dr=\sum_{pq}D^*_{p\uparrow,m}\langle u_{p\uparrow}|u_{q\downarrow}\rangle D_{q\downarrow,m+1}.$$

Insert the elements of Section 2. The spin-flip element and its conjugate add to twice a real part:

$$\boxed{\begin{aligned}
q_{l+}=\frac1{2l+1}\Big\{&\sum_m\left[(l+1+m)N_{m\uparrow}+(l+1-m)N_{m\downarrow}\right]\\
&+2\,\mathrm{Re}\sum_{m=-l}^{l-1}\sqrt{(l-m)(l+m+1)}\,C_m\Big\},
\end{aligned}}$$

$$q_{l-}=\sum_m(N_{m\uparrow}+N_{m\downarrow})-q_{l+}.$$

Grouping the terms of equal $m_j=m+\tfrac12$ completes the squares:

$$q_{l+}=\sum_{m=-l-1}^{l}\int_0^R\frac{\left|\sqrt{l+m+1}\,\psi_{lm\uparrow}+\sqrt{l-m}\,\psi_{l,m+1,\downarrow}\right|^2}{2l+1}\,r^2dr,$$

with components outside $|m|\le l$ set to zero. Indeed, the coefficient of $|\psi_{l,m+1,\downarrow}|^2$ is $l-m=l+1-(m+1)$, as in the boxed formula. The charge is therefore nonnegative for any coefficients, so a nonnegative result does not show that the phases are right. Reversing the sign of the spin-down part in the state of Section 5, for example, would change $q_{1+}$ from 0.404 to 0.829 electrons, and both $j$ charges would remain positive. For $q_{l-}$ the bracket is $-\sqrt{l-m}\,\psi_{lm\uparrow}+\sqrt{l+m+1}\,\psi_{l,m+1,\downarrow}$.

Two cases check the diagonal weights; neither involves $C_m$. A state with only $m=l$, spin up, has $q_{l+}=N_{l\uparrow}$: this stretched state is pure $j=l+\tfrac12$. A state with only $m=-l$, spin up, has $q_{l+}=N_{-l\uparrow}/(2l+1)$.

For degenerate bands, individual charges can depend on the basis returned by the diagonalizer. Their sum over the complete multiplet is a trace of $P_\pm$ and does not.

## 5. A worked state

The model is a simple cubic lattice with constant 6 bohr and one sphere of radius 2.5 bohr per cell. The potential is $-W_\sigma(1-r^2/R^2)^2$ inside and zero outside, with $W_\uparrow=4.2$ and $W_\downarrow=3.8$ hartree. The spin-orbit term is $\xi_0f(r)\mathbf L\cdot\mathbf S$, with $f=1-r^2/R^2$ and $\xi_0=0.1$ hartree. This $f$ has the radial form of $r^{-1}dV/dr$ for the average well; its strength is a free model parameter. The wave vector is $(0.1,0.2,0.3)\,2\pi/a$.

The opening state is band 4. Its dominant $l=1$ coefficients, after a common phase has been removed, are

- $m=0$, up: $D_u=0.91515$, $D_{\dot u}=-0.17860$ hartree;
- $m=1$, down: $D_u=-0.23779$, $D_{\dot u}=-0.00559$ hartree.

With $\langle\dot u_\uparrow|\dot u_\uparrow\rangle=1.82665$ hartree$^{-2}$, the up charge is

$$N_{0\uparrow}=0.91515^2+0.17860^2\times1.82665=0.8375+0.0583=0.8958.$$

The same calculation for spin down gives $N_{1\downarrow}=0.0566$. The cross-spin overlaps, in the order $uu$, $u\dot u$, $\dot uu$, $\dot u\dot u$ with the up function first, are $0.95808$, $0.32653$, $-0.38678$ and $1.48153$, in the corresponding powers of hartree$^{-1}$. Hence

$$\begin{aligned}
C_0&=(0.91515)(-0.23779)(0.95808)+(0.91515)(-0.00559)(0.32653)\\
&\quad+(-0.17860)(-0.23779)(-0.38678)+(-0.17860)(-0.00559)(1.48153)\\
&=-0.2085-0.0017-0.0164+0.0015=-0.2251.
\end{aligned}$$

The two mixed overlaps differ even in sign, so the cross-spin matrix must not be transposed. Interchanging them here would give $C_0=-0.191$.

For $l=1$, including the small channels, the diagonal part is

$$\begin{aligned}
q^{\rm diag}_{1+}&=\tfrac13\big[0.00049+2(0.89576)+3(0.00006)\\
&\qquad+3(0.00001)+2(0.00003)+0.05659\big]=0.6163.
\end{aligned}$$

Both spin-flip weights are $\sqrt2$, so the remaining part is

$$\tfrac{2\sqrt2}{3}(-0.00013-0.22511)=-0.2124.$$

The sum is $q(p_{3/2})=0.4039$ electrons, and subtraction from 0.9529 gives $q(p_{1/2})=0.5490$. The interstitial charge is 0.0466, leaving about 0.0005 electrons for all other $l$ in the sphere.

The Cauchy–Schwarz inequality limits $|C_0|$ to $\sqrt{N_{0\uparrow}N_{1\downarrow}}=\sqrt{0.89576\times0.05659}=0.2251$. The calculated magnitude, 0.2251, reaches this bound to four digits, so the two actual radial components are almost proportional, although $u_\uparrow$ and $u_\downarrow$ overlap by only 0.958. The spin-up $\dot u$ term accounts for most of this change: including it alone raises the normalized overlap from 0.958 to 0.999. A small minority-spin charge can still matter because interference depends on the product of amplitudes, not on the minority charge alone.

## 6. Reading the six p-like bands

The $l=1$ charges, in electrons, are:

| Band | $N_\uparrow$ | $N_\downarrow$ | $q_{1/2}$ | $q_{3/2}$ | $q_{3/2}$, no $C$ |
|---|---|---|---|---|---|
| 3 | 0.928 | 0.040 | 0.812 | 0.156 | 0.337 |
| 4 | 0.896 | 0.057 | 0.549 | 0.404 | 0.616 |
| 5 | 0.965 | 0.000 | 0.002 | 0.963 | 0.964 |
| 6 | 0.054 | 0.893 | 0.400 | 0.547 | 0.341 |
| 7 | 0.040 | 0.880 | 0.145 | 0.775 | 0.598 |
| 8 | 0.000 | 0.947 | 0.005 | 0.942 | 0.940 |

Bands 5 and 8 are nearly stretched. For a spin-up state the diagonal share is an average of $(2+m)/3$, which approaches one only when the charge sits in $m=1$. For spin down the weight is $(2-m)/3$, which selects $m=-1$. Neither state has an opposite-spin partner with the same $m_j$ in the $l=1$ shell, so $C$ has little to act on.

In bands 3 and 4 the spin-flip part is negative; in bands 6 and 7 it is positive. Leading-order perturbation theory explains the signs. Let $H_f$ be the spin-flip part of the spin-orbit term. A mostly spin-up state $|0\rangle$ acquires the admixture $|\delta\psi\rangle=\sum_n|n\rangle\langle n|H_f|0\rangle/(\varepsilon_0-\varepsilon_n)$, so

$$2\,\mathrm{Re}\langle0|H_f|\delta\psi\rangle=2\sum_n\frac{|\langle n|H_f|0\rangle|^2}{\varepsilon_0-\varepsilon_n}.$$

The spin-down p-like states lie higher, and the sum over them is negative. For the mostly spin-down states the spin-up partners lie lower, and it is positive. If the p-like radial shapes are similar, the factor $\xi_0f(r)$ contributes a common positive average, and the spin-flip part of $q_{1+}$ has the same sign as this expression.

## 7. The scalar baseline

A nonzero $j=l+\tfrac12$ charge is not in itself a sign of spin-orbit coupling. Switch the coupling off and consider a nondegenerate, spin-pure state in a real potential with inversion symmetry about the sphere centre. The operation $\phi(\mathbf r)\to\phi^*(-\mathbf r)$ preserves the Hamiltonian and $\mathbf k$, so it can only multiply $\phi$ by a phase. Since $Y^*_{lm}(-\hat{\mathbf r})=(-1)^{l+m}Y_{l,-m}(\hat{\mathbf r})$, it follows that $N_m=N_{-m}$.

The terms linear in $m$ then cancel and $C_m=0$, leaving

$$\frac{q_{l+}}{q_{l+}+q_{l-}}=\frac{l+1}{2l+1}.$$

For $l=1$ this is $2/3$, and a numerical test with $\xi_0=0$ gives 0.66667 for all six bands. Under these conditions a departure from $2/3$ is the signal to read. Band 4, with a share of $0.404/0.953=0.42$, has moved towards $j=1/2$; band 7, with 0.84, has moved towards $j=3/2$.

## 8. Pure $j$ at $\Gamma$

At $\Gamma$ without exchange, cubic symmetry supplies the opposite limit. The $l=1$ shell with spin contains a two-dimensional irreducible representation, $j=1/2$, and a different four-dimensional one, $j=3/2$. A state belonging to one of them can have no $l=1$ component in the other. The numerical levels are a pair at $-0.5388$ hartree with $q(p_{1/2})=0.968$ and a quartet at $-0.4422$ hartree with $q(p_{3/2})=0.963$; the other $l=1$ charge vanishes to the printed precision. Purity refers to the $l=1$ sphere charge, not to the whole Bloch state, which extends outside the sphere.

To first order, with a common radial p function, the eigenvalues $1/2$ and $-1$ of $\mathbf L\cdot\mathbf S$ give a splitting $\tfrac32\xi_0\langle f\rangle$. The calculated 0.0966 hartree would then correspond to $\langle f\rangle\approx0.64$.

This pair also shows what misaligned axes do. Suppose the spin components are turned by a rotation $\mathcal R$ while the harmonics are left alone. For $l=1$, $P_-=(1-\boldsymbol\sigma\cdot\mathbf L)/3$, and the spin rotation $U$ obeys $U^\dagger\sigma_iU=\sum_j\mathcal R_{ij}\sigma_j$. The mean $j=1/2$ share of the turned pair is

$$\begin{aligned}
\tfrac12\mathrm{Tr}(P_-U^\dagger P_-U)
&=\tfrac1{18}\Big[6+\sum_{ijk}\mathcal R_{ij}\mathrm{Tr}(\sigma_k\sigma_j)\mathrm{Tr}(L_kL_i)\Big]\\
&=\frac{3+2\,\mathrm{tr}\,\mathcal R}{9}.
\end{aligned}$$

The linear terms vanish because $\boldsymbol\sigma\cdot\mathbf L$ is traceless, and both remaining traces equal 2 for equal indices. A turn by $90^\circ$ has $\mathrm{tr}\,\mathcal R=1$, so the share falls from 1 to $5/9$, as the numerical test confirms. If the magnetization axis differs from the $z$ axis of the harmonics, the spinor must be rotated into the harmonic frame before the boxed formula is used.

## 9. Energy check and limits of meaning

The same routine gives the spin-orbit energy. Insert $f(r)$ into every radial overlap and call the results $q^f_{l\pm}$. Since $X=\tfrac l2P_+-\tfrac{l+1}2P_-$,

$$\frac{\partial\varepsilon}{\partial\xi_0}=\langle f\,\mathbf L\cdot\mathbf S\rangle=\sum_l\left[\frac l2q^f_{l+}-\frac{l+1}2q^f_{l-}\right].$$

The first equality is the Hellmann–Feynman theorem for a nondegenerate state; it applies because the second-variation basis does not depend on $\xi_0$. For band 4, finite differences and weighted charges both give $-0.229885$. This tests the relative phases as well as the channel charges.

A separate test builds the spinor on a real-space grid and projects it onto numerical eigenvectors of $J^2$. For $l\le3$ the charges agree to rounding error. That establishes the angular algebra, not basis convergence. Keeping all first-variation states instead of those below 3 hartree changes the band-4 energy by $-9\times10^{-6}$ hartree and $q(p_{3/2})$ by $-5\times10^{-5}$ electrons. These changes measure the truncation of the second variation. The plane-wave cutoff was not varied, so the printed energies and charges belong to this basis, and their last digits should not be read as converged.

The charges also depend on the sphere radius, because they omit the interstitial region. They describe a two-component spinor; small components are left out. Finally, $u$ and $\dot u$ do not depend on $j$. The projection reports how much $j=1/2$ character the calculated state has, but it cannot supply a distinct $p_{1/2}$ radial shape missing from the basis. If a local orbital with such a shape is added, its large component enters as one more radial function $p$, with its Clebsch–Gordan factors in $D$, and the charge formula is unchanged.

The complete values are in the numerical output that follows.

## Table of computed values

```
lattice constant 6.0 bohr, sphere radius 2.5 bohr
well depth W 4.0 hartree, xi0 0.1 hartree
plane-wave cutoff 3.0 1/bohr, largest l 12
energy parameters l=0, 1, >=2: [-1.8, -0.4, 0.5] hartree
largest projector error, l=0..6: 1.6e-15
Gamma, no exchange: energy (hartree), q(p1/2), q(p3/2) (electrons)
  -0.53879  0.96834  -0.00000
  -0.53879  0.96834  0.00000
  -0.44223  -0.00000  0.96301
  -0.44223  0.00000  0.96301
  -0.44223  0.00000  0.96301
  -0.44223  -0.00000  0.96301
splitting at Gamma: 0.09656 hartree
mean p1/2 share of that pair, spin axis turned 90 deg: 0.55556
k = (0.1, 0.2, 0.3) x 2pi/a; W up 4.2, W down 3.8 hartree
plane waves 98; window 3.0 hartree keeps 58 up, 57 down states
band, energy (hartree), then l=1 charges (electrons):
  N_up, N_down, q(p1/2), q(p3/2), q(p3/2) with C dropped
  3 -0.61510 0.92776 0.03998 0.81192 0.15583 0.33712
  4 -0.59581 0.89631 0.05663 0.54900 0.40394 0.61629
  5 -0.54058 0.96467 0.00021 0.00189 0.96299 0.96357
  6 -0.40737 0.05397 0.89321 0.39986 0.54732 0.34139
  7 -0.39602 0.04012 0.88017 0.14508 0.77521 0.59835
  8 -0.35499 0.00041 0.94719 0.00523 0.94236 0.94039
featured band 4; coefficients of u, udot (udot in hartree):
  m=0 up:   0.91515+0.00000j, -0.17860-0.00000j
  m=1 down: -0.23779-0.00000j, -0.00559+0.00001j
  <udot|udot> up 1.82665, down 1.31240 hartree^-2
  <u_up|u_dn> 0.95808; <u_up|udot_dn> 0.32653, <udot_up|u_dn> -0.38678 hartree^-1
  <udot_up|udot_dn> 1.48153 hartree^-2
  N_m up, m=-1,0,1:   0.00049 0.89576 0.00006 electrons
  N_m down, m=-1,0,1: 0.00001 0.00003 0.05659 electrons
  Re C_m, m=-1,0:     -0.00013 -0.22511 electrons
  diagonal part 0.61629, spin-flip part -0.21235 electrons
  interstitial charge 0.04661 electrons
surface mismatch / largest amplitude: 1.7e-04
largest charge error against quadrature, l=0..3: 4.8e-15 electrons
d(energy)/d(xi0): differences -0.229885, j charges -0.229885
p3/2 share without spin-orbit: 0.66667 to 0.66667
featured band, all states kept: energy change -8.8e-06 hartree,
  q(p3/2) change -5.0e-05 electrons
```
